# Sideways deflection of a 50 eV ion in a charged trench: a program that tests the result

```python
"""
Result under test: an ion of charge +e and forward energy K, crossing a
length L of uniform transverse field E, is displaced by x = e E L^2 / (4 K).
The mass cancels. Lengths are in nm, times in ps, energies in eV,
fields in V/um; x is along the field and y is the forward direction.
The example is an argon ion in a charged oxide trench. Additional
calculations size thermal spread, floor charging, finite walls,
discrete wall charge, image attraction, collisions and RF variation.
The strip and random-charge models place the wall charge in vacuum;
the oxide's polarization, which weakens the field of a given wall
charge, is left out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

E_CHARGE = const.e
COULOMB_V_NM = E_CHARGE / (4 * np.pi * const.epsilon_0) * 1e9


def speed_nm_ps(mass_u, energy_eV):
    mass = mass_u * const.atomic_mass
    return np.sqrt(2 * energy_eV * E_CHARGE / mass) * 1e-3


def fly(mass_u, energy_eV, field, length, floor_volts=0.0,
        start_vx=0.0, half_gap=None):
    """Integrate Newton's equations until the ion reaches y = length."""
    mass = mass_u * const.atomic_mass
    accel_per_field = E_CHARGE * 1e6 / mass * 1e-15
    retarding_field = 1000 * floor_volts / length
    v0 = speed_nm_ps(mass_u, energy_eV)

    def motion(t, state):
        x, y, vx, vy = state
        total_field = field
        if half_gap is not None:
            total_field += 1000 * COULOMB_V_NM / 4 * (
                1 / (half_gap - x)**2 - 1 / (half_gap + x)**2)
        return [vx, vy, accel_per_field * total_field,
                -accel_per_field * retarding_field]

    def arrival(t, state):
        return state[1] - length
    arrival.terminal = True
    arrival.direction = 1
    solution = solve_ivp(motion, (0, 5 * length / v0),
                         [0, 0, start_vx, v0], events=arrival,
                         method="DOP853", rtol=1e-10, atol=1e-11,
                         max_step=length / v0 / 20)
    assert len(solution.t_events[0]) == 1
    return solution.t_events[0][0], solution.y_events[0][0]


def shift_formula(energy_eV, field, length):
    return field / 1000 * length**2 / (4 * energy_eV)


# Inputs of the worked example
energy = 50.0
field = 10.0
depth = 500.0
width = 100.0
half_width = width / 2
argon_mass = 39.95
ion_temperature = 0.05
floor_volts = 10.0

# Main result, on several masses and several sets of parameters
shift = shift_formula(energy, field, depth)
masses = {"H+": 1.008, "Ar+": argon_mass, "CF3+": 69.0}
mass_shifts = {}
for name, mass_u in masses.items():
    mass_shifts[name] = fly(mass_u, energy, field, depth)[1][0]
    assert abs(mass_shifts[name] / shift - 1) < 1e-6
for k_test, f_test, l_test in [(100, 10, 500), (50, 3, 500), (80, 7, 900)]:
    numerical = fly(argon_mass, k_test, f_test, l_test)[1][0]
    assert abs(numerical / shift_formula(k_test, f_test, l_test) - 1) < 1e-6
assert abs(shift - 12.5) < 0.05

# Exit angle and energy balance from the integrated trajectory
flight_time, final = fly(argon_mass, energy, field, depth)
forward_speed = speed_nm_ps(argon_mass, energy)
tangent = field / 1000 * depth / (2 * energy)
assert abs(final[2] / final[3] - tangent) < 1e-7
assert abs(flight_time * forward_speed / depth - 1) < 1e-7
side_energy = (0.5 * argon_mass * const.atomic_mass
               * (final[2] * 1000)**2 / E_CHARGE)
field_work = field / 1000 * final[0]
assert abs(side_energy / field_work - 1) < 1e-6

# One-sigma thermal velocity at entry
thermal_speed = np.sqrt(ion_temperature * E_CHARGE
                        / (argon_mass * const.atomic_mass)) * 1e-3
thermal_final = fly(argon_mass, energy, field, depth,
                    start_vx=thermal_speed)[1]
thermal_spread = depth * np.sqrt(ion_temperature / (2 * energy))
assert abs((thermal_final[0] - final[0]) / thermal_spread - 1) < 1e-6

# Uniform retarding field from a charged floor
floor_factor = (2 / (1 + np.sqrt(1 - floor_volts / energy)))**2
floor_shift = fly(argon_mass, energy, field, depth,
                  floor_volts=floor_volts)[1][0]
assert abs(floor_shift / (shift * floor_factor) - 1) < 1e-6


# Field on the midplane of two oppositely charged strips of finite height
def strip_fraction(y):
    return (np.arctan((depth - y) / half_width)
            + np.arctan(y / half_width)) / np.pi


def strip_shift(start):
    integral = quad(lambda y: strip_fraction(y) * (depth - y),
                    start, depth, points=[0] if start < 0 else None)[0]
    return field / 1000 * integral / (2 * energy)


# Explicit sum over line charges tests the subtended-angle field
for y_test in (-100.0, 0.0, 200.0):
    line_sum = quad(lambda s: half_width /
                    (half_width**2 + (y_test - s)**2) / np.pi,
                    0, depth, points=[max(y_test, 0)])[0]
    assert abs(line_sum - strip_fraction(y_test)) < 1e-7
inside_shift = strip_shift(0.0)
above_shift = strip_shift(-depth)

# Random elementary charges on both walls; a long finite wall is sampled
charge_density = const.epsilon_0 * field * 1e6 / E_CHARGE * 1e-18
charge_spacing = 1 / np.sqrt(charge_density)
rng = np.random.default_rng(12)
wall_half_length = 1000.0
path = np.linspace(0, depth, 51)
mean_number = 2 * charge_density * depth * 2 * wall_half_length
random_shifts = []
for _ in range(800):
    number = rng.poisson(mean_number)
    heights = rng.uniform(0, depth, number)
    along = rng.uniform(-wall_half_length, wall_half_length, number)
    distance2 = (half_width**2 + along[:, None]**2
                 + (heights[:, None] - path[None, :])**2)
    local_field = COULOMB_V_NM * np.sum(half_width / distance2**1.5, axis=0)
    integrand = local_field * (depth - path) / (2 * energy)
    random_shifts.append(np.sum((integrand[1:] + integrand[:-1])
                                * np.diff(path) / 2))
random_mean = np.mean(random_shifts)
random_spread = np.std(random_shifts, ddof=1)
# Sampling noise and the finite wall length together allow about 2 percent
assert abs(random_mean / inside_shift - 1) < 0.025

# Force from the charge induced on a conducting plane, in units of 1/d^2
induced_force = quad(lambda r: r / (1 + r**2)**3, 0, np.inf)[0]
assert abs(induced_force - 0.25) < 1e-8
image_shift = fly(argon_mass, energy, field, depth,
                  half_gap=half_width)[1][0]

# Rough process values for remaining effects
pressure_mtorr = 10.0
gas_temperature = 300.0
cross_section_nm2 = 1.0
rf_mhz = 13.56
oxide_breakdown = 10.0
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path_mm = 1e3 / (gas_density * cross_section_nm2 * 1e-18)
collision_chance = 1 - np.exp(-depth * 1e-6 / free_path_mm)
rf_fraction = flight_time * 1e-12 * rf_mhz * 1e6
field_mv_cm = field * 1e6 / 1e8

print(f"Ion energy: {energy:.1f} eV")
print(f"Transverse field: {field:.1f} V/um")
print(f"Field length and trench depth: {depth:.0f} nm")
print(f"Trench width: {width:.0f} nm")
print(f"Ideal voltage between walls: {field * width / 1000:.2f} V")
print(f"Argon ion mass: {argon_mass:.2f} u")
print(f"Forward speed: {forward_speed:.2f} nm/ps")
print(f"Flight time: {flight_time:.2f} ps")
print(f"Sideways shift, formula: {shift:.3f} nm")
for name, value in mass_shifts.items():
    print(f"Sideways shift, trajectory, {name} ({masses[name]:.2f} u): "
          f"{value:.3f} nm")
print(f"Shift / trench half-width: {shift / half_width:.3f}")
print(f"Tangent of exit angle: {tangent:.4f}")
print(f"Exit angle: {np.degrees(np.arctan(tangent)):.2f} degrees")
print(f"Sideways energy at exit: {side_energy:.4f} eV")
print(f"Work done by field: {field_work:.4f} eV")
print(f"Ion temperature, rough input: {ion_temperature:.3f} eV")
print(f"Thermal landing spread, rms: {thermal_spread:.2f} nm")
print(f"Floor voltage, rough input: {floor_volts:.1f} V")
print(f"Shift multiplier from floor voltage: {floor_factor:.4f}")
print(f"Shift with charged floor: {floor_shift:.2f} nm")
print(f"Finite strips, field at mouth / ideal: {strip_fraction(0):.3f}")
print(f"Finite strips, field at mid-depth / ideal: "
      f"{strip_fraction(depth / 2):.3f}")
print(f"Finite strips, shift from inside only: {inside_shift:.2f} nm")
print(f"Finite strips, start {depth:.0f} nm above mouth: "
      f"{above_shift:.2f} nm")
print(f"Wall charge density: {charge_density:.3e} charges/nm2")
print(f"Typical wall charge spacing: {charge_spacing:.1f} nm")
print(f"Random wall charges, mean shift: {random_mean:.2f} nm")
print(f"Random wall charges, rms spread: {random_spread:.2f} nm")
print(f"Shift with conducting-wall images: {image_shift:.2f} nm")
print(f"Gas pressure, rough input: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature, rough input: {gas_temperature:.0f} K")
print(f"Collision cross section, rough input: {cross_section_nm2:.1f} nm2")
print(f"Mean free path: {free_path_mm:.2f} mm")
print(f"Collision chance in trench: {collision_chance:.2e}")
print(f"Radio frequency: {rf_mhz:.2f} MHz")
print(f"Flight time / RF period: {rf_fraction:.2e}")
print(f"Transverse field: {field_mv_cm:.3f} MV/cm")
print(f"Oxide breakdown field, rough input: {oxide_breakdown:.0f} MV/cm")
print(f"Field / oxide breakdown field: {field_mv_cm / oxide_breakdown:.3f}")
print("all good")
```

Printed output:

```
Ion energy: 50.0 eV
Transverse field: 10.0 V/um
Field length and trench depth: 500 nm
Trench width: 100 nm
Ideal voltage between walls: 1.00 V
Argon ion mass: 39.95 u
Forward speed: 15.54 nm/ps
Flight time: 32.17 ps
Sideways shift, formula: 12.500 nm
Sideways shift, trajectory, H+ (1.01 u): 12.500 nm
Sideways shift, trajectory, Ar+ (39.95 u): 12.500 nm
Sideways shift, trajectory, CF3+ (69.00 u): 12.500 nm
Shift / trench half-width: 0.250
Tangent of exit angle: 0.0500
Exit angle: 2.86 degrees
Sideways energy at exit: 0.1250 eV
Work done by field: 0.1250 eV
Ion temperature, rough input: 0.050 eV
Thermal landing spread, rms: 11.18 nm
Floor voltage, rough input: 10.0 V
Shift multiplier from floor voltage: 1.1146
Shift with charged floor: 13.93 nm
Finite strips, field at mouth / ideal: 0.468
Finite strips, field at mid-depth / ideal: 0.874
Finite strips, shift from inside only: 9.87 nm
Finite strips, start 500 nm above mouth: 12.44 nm
Wall charge density: 5.526e-04 charges/nm2
Typical wall charge spacing: 42.5 nm
Random wall charges, mean shift: 9.82 nm
Random wall charges, rms spread: 0.96 nm
Shift with conducting-wall images: 12.53 nm
Gas pressure, rough input: 10.0 mTorr
Gas temperature, rough input: 300 K
Collision cross section, rough input: 1.0 nm2
Mean free path: 3.11 mm
Collision chance in trench: 1.61e-04
Radio frequency: 13.56 MHz
Flight time / RF period: 4.36e-04
Transverse field: 0.100 MV/cm
Oxide breakdown field, rough input: 10 MV/cm
Field / oxide breakdown field: 0.010
all good
```
